# Electric-field Sternheimer source and dielectric tensor with ultrasoft pseudopotentials: a numerical check

```python
# Ultrasoft pseudopotentials in an electric field (Rydberg units, e^2 = 2, H = -lap + V).
# H psi = e S psi, S = 1 + sum q|b><b|, K(r) = |r><r| + sum Q_ij(r-R)|b_i><b_j|,
# q = int Q, d = int r Q.  Position operator of the augmented charge: X = int r K = S r + A,
# A = sum |b_i>[ d_ij <b_j| - q_ij <b_j|(r-R) ].
# Claims: <m|S r|n> = <m|[H - e_n S, r]|n>/(e_m - e_n);
# source phi_v = Pc^+ (S psibar_v + A psi_v), (H - e_v S) psibar_v = Pc^+ [H - e_v S, r] psi_v;
# eps_ab = delta_ab - 32 pi/(Omega Nk) Re sum <phi^a|dpsi^b>  (dpsi per unit eE, RPA).
# Checks: finite 1D model (true x, finite field), k finite differences, finite-q Adler-Wiser.
import numpy as np, itertools
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.constants import physical_constants
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
qs, qp, dip, Ds, Dp = 0.5, 0.3, 0.1, -1.0, -0.3
rb, rc, w, nv, shift = 1.0, 0.8, 1.2, 2, 4.0
print(f"q_s={qs}, q_p={qp}, d={dip} bohr, D_s={Ds} Ry, D_p={Dp} Ry")
print(f"widths: projector {rb}, augmentation {rc}, well {w} bohr; filled levels {nv}; alpha {shift} Ry")

# ---------------- finite 1D model ----------------
h = 0.15; x = h*np.arange(-100, 101); n = len(x)
dij = np.subtract.outer(np.arange(n), np.arange(n)); sg = (-1.0)**np.abs(dij)
safe = np.where(dij == 0, 1, dij)
T = np.where(dij == 0, np.pi**2/3, 2*sg/safe**2)/h**2
Dx = np.where(dij == 0, 0.0, sg/safe)/h
at1, dep1 = [-1.6, 1.9], [3.0, 2.5]
print(f"1D: atoms at {at1} bohr, depths {dep1} Ry, grid {n} points, step {h} bohr")
B = np.zeros((n, 4)); Bx = np.zeros((n, 4)); Qx = np.zeros((n, 4, 4)); V = np.zeros(n)
d1 = np.zeros((4, 4))
for a, (R, V0) in enumerate(zip(at1, dep1)):
    y = x - R; s = 2*a
    bs = np.sqrt(h)*(np.pi*rb**2)**-0.25*np.exp(-y**2/(2*rb**2))
    B[:, s] = bs; B[:, s+1] = np.sqrt(2)*y/rb*bs
    Bx[:, s:s+2] = y[:, None]*B[:, s:s+2]
    g = np.exp(-y**2/rc**2)/(np.sqrt(np.pi)*rc)
    Qx[:, s, s] = qs*g; Qx[:, s+1, s+1] = qp*2*y**2/rc**2*g
    Qx[:, s, s+1] = Qx[:, s+1, s] = dip*2*y/rc**2*g
    d1[s, s+1] = d1[s+1, s] = dip
    V -= V0*np.exp(-y**2/w**2)
q1 = np.diag([qs, qp]*2); D1 = np.diag([Ds, Dp]*2)
S = np.eye(n) + B@q1@B.T; H = T + np.diag(V) + B@D1@B.T
def Xquad(x0):
    return np.diag(x - x0) + B@(h*np.einsum('x,xij->ij', x - x0, Qx))@B.T
Ad, Aq = B@d1@B.T, -B@q1@Bx.T
assert np.abs(Xquad(0) - (S@np.diag(x) + Ad + Aq)).max() < 1e-10
e, C = eigh(H, S)
def comm1(en):
    M = D1 - en*q1
    return -2*Dx + B@M@Bx.T - Bx@M@B.T
Sx = C[:, :8].T@S@np.diag(x)@C[:, :8]
for m in range(8):
    for k in range(8):
        if m != k:
            assert abs(C[:, m]@comm1(e[k])@C[:, k]/(e[m] - e[k]) - Sx[m, k]) < 1e-8
Pc = np.eye(n) - S@C[:, :nv]@C[:, :nv].T
resp = 0.0
for v in range(nv):
    L = H - e[v]*S + shift*S@C[:, :nv]@C[:, :nv].T@S
    bar = np.linalg.solve(L, Pc@comm1(e[v])@C[:, v])
    phi = Pc@(S@bar + (Ad + Aq)@C[:, v])
    for x0 in (0.0, 5.0):
        assert np.abs(phi - Pc@Xquad(x0)@C[:, v]).max() < 1e-8
    resp += -4*phi@np.linalg.solve(L, phi)
def moments(F):
    c = eigh(H + F*Xquad(0), S)[1][:, :nv]; b = B.T@c
    dens = 2*((c**2).sum(1)/h + np.einsum('xij,iv,jv->x', Qx, b, b))
    return h*dens.sum(), h*(x*dens).sum()
F = 1e-4
assert abs(moments(F)[0] - 2*nv) < 1e-9
resp_ff = (moments(F)[1] - moments(-F)[1])/(2*F)
assert abs(resp/resp_ff - 1) < 1e-5
sn = np.sign(C[:, 2]@Xquad(0)@C[:, 1])
print(f"1D levels e_0..e_2 = {e[0]:.5f} {e[1]:.5f} {e[2]:.5f} Ry")
print(f"1D <2|[H-e_1 S,x]|1> = {sn*C[:,2]@comm1(e[1])@C[:,1]:.5f} Ry bohr")
print(f"1D <2|S x|1> = {sn*Sx[2,1]:.5f}, <1|S x|2> = {sn*Sx[1,2]:.5f} bohr")
print(f"1D d term = {sn*C[:,2]@Ad@C[:,1]:.5f}, q term = {sn*C[:,2]@Aq@C[:,1]:.5f} bohr")
print(f"1D <2|X|1> = {sn*C[:,2]@Xquad(0)@C[:,1]:.5f} bohr")
assert abs(Sx[2, 1] - Sx[1, 2]) > 1e-3
print(f"1D polarizability: Sternheimer {-2*resp:.5f}, finite field {-2*resp_ff:.5f} bohr^3")

# ---------------- 3D crystal ----------------
a0 = 6.0; Om = a0**3; tp = 2*np.pi/a0
atoms = np.array([[0, 0, 0], [2.4, 1.8, 1.2]]); dep = [6.0, 5.0]
def lattice(m):
    pts = [t for t in itertools.product(range(-4, 5), repeat=3) if sum(i*i for i in t) <= m]
    return sorted(pts, key=lambda t: sum(i*i for i in t))
nb, nr = lattice(10), lattice(5)
G, Gr = tp*np.array(nb, float), tp*np.array(nr, float)
npw, ng = len(nb), len(nr)
ib = {t: i for i, t in enumerate(nb)}; ir = {t: i for i, t in enumerate(nr)}
srcmap = np.array([[ib.get(tuple(i - j for i, j in zip(t, g)), npw) for t in nb] for g in nr])
neg = np.array([ir[tuple(-i for i in g)] for g in nr])
dG = G[:, None, :] - G[None, :, :]
Vloc = sum(-V0*np.pi**1.5*w**3/Om*np.exp(-(dG**2).sum(2)*w**2/4 - 1j*dG@R)
           for R, V0 in zip(atoms, dep))
q3 = np.diag([qs, qp, qp, qp]*2); D3 = np.diag([Ds, Dp, Dp, Dp]*2)
d3 = np.zeros((3, 8, 8))
for c in range(3):
    for s in (0, 4):
        d3[c, s, s+1+c] = d3[c, s+1+c, s] = dip
print(f"3D: a = {a0} bohr, Omega = {Om:.1f} bohr^3, atom 2 at {atoms[1].tolist()} bohr")
print(f"3D: depths {dep} Ry, plane waves {npw}, response G vectors {ng}")
def build(k):
    p = G + k; p2 = (p**2).sum(1)
    bs = (np.pi*rb**2)**-0.75*(2*np.pi*rb**2)**1.5*np.exp(-p2*rb**2/2)/np.sqrt(Om)
    Bk = np.zeros((npw, 8), complex); Bxk = np.zeros((3, npw, 8), complex)
    for a, R in enumerate(atoms):
        f = bs*np.exp(-1j*p@R); s = 4*a
        Bk[:, s] = f
        for c in range(3):
            Bk[:, s+1+c] = -1j*np.sqrt(2)*rb*p[:, c]*f
            Bxk[c, :, s] = -1j*rb**2*p[:, c]*f
            for l in range(3):
                Bxk[c, :, s+1+l] = np.sqrt(2)*rb*((c == l) - p[:, c]*p[:, l]*rb**2)*f
    Hk = np.diag(p2) + Vloc + Bk@D3@Bk.conj().T
    Sk = np.eye(npw) + Bk@q3@Bk.conj().T
    return p, Bk, Bxk, Hk, Sk
def apply_W(psi, Bin, Bout, q):
    # int exp(i(q+G)r) K(r) dr acting on psi, for every response vector G
    p = Gr + q; g = np.exp(-(p**2).sum(1)*rc**2/4)
    Qp = np.zeros((ng, 8, 8), complex)
    for a, R in enumerate(atoms):
        f = g*np.exp(1j*p@R); s = 4*a
        Qp[:, s, s] = qs*f
        Qp[:, s, s+1:s+4] = Qp[:, s+1:s+4, s] = 1j*dip*p*f[:, None]
        Qp[:, s+1:s+4, s+1:s+4] = qp*(np.eye(3) - p[:, :, None]*p[:, None, :]*rc**2/2)*f[:, None, None]
    pad = np.vstack([psi, np.zeros((1, psi.shape[1]))])
    return pad[srcmap] + Bout@(Qp@(Bin.conj().T@psi))
def pieces(p, Bk, Bxk, c, en, psi):
    b = Bk.conj().T@psi; bx = Bxk[c].conj().T@psi; M = D3 - en*q3
    return -2j*p[:, c]*psi + Bk@(M@bx) - Bxk[c]@(M@b), Bk@(d3[c]@b), -Bk@(q3@bx)
def kgrid(m):
    t = tp*(2*np.arange(1, m+1) - m - 1)/(2*m)
    return [np.array(k) for k in itertools.product(t, repeat=3)]

# k finite differences and Hermiticity at a general point
k0 = tp*np.array([0.11, 0.23, -0.31]); db = 1e-4
p, Bk, Bxk, Hk, Sk = build(k0); e0, C0 = eigh(Hk, Sk); nt = 12
err_du = err_M = err_h = nonherm = 0.0
for c in range(3):
    Sr = np.zeros((nt, nt), complex); Am = np.zeros((nt, nt), complex)
    for j in range(nt):
        cm, ad, aq = pieces(p, Bk, Bxk, c, e0[j], C0[:, j])
        de = e0[:nt] - e0[j]
        keep = (np.arange(nt) < nv) != (j < nv)
        Sr[keep, j] = (C0[:, :nt].conj().T@cm)[keep]/de[keep]
        Am[keep, j] = (C0[:, :nt].conj().T@(ad + aq))[keep]
    us, Ms = [], []
    for sgn in (1, -1):
        bv = sgn*db*np.eye(3)[c]
        _, Bb, _, Hb, Sb = build(k0 + bv)
        u = eigh(Hb, Sb, subset_by_index=[0, nv-1])[1]
        M = C0[:, :nt].conj().T@apply_W(u, Bb, Bk, -bv)[0]
        ph = np.array([abs(M[v, v])/M[v, v] for v in range(nv)])
        us.append(u*ph); Ms.append(M*ph)
    du = 1j*C0[:, nv:nt].conj().T@Sk@(us[0] - us[1])/(2*db)
    err_du = max(err_du, np.abs(du - Sr[nv:, :nv]).max())
    err_M = max(err_M, np.abs(1j*(Ms[0] - Ms[1])[nv:]/(2*db) - (Sr + Am)[nv:, :nv]).max())
    err_h = max(err_h, np.abs((Sr + Am) - (Sr + Am).conj().T).max())
    nonherm = max(nonherm, np.abs(Sr - Sr.conj().T).max())
assert err_du < 1e-6 and err_M < 1e-6 and err_h < 1e-9 and nonherm > 1e-3
print(f"max |i<u_c|S|du_v> - commutator form| = {err_du:.1e} bohr")
print(f"max |i dM_cv/db - X_cv| = {err_M:.1e} bohr")
print(f"non-Hermiticity: S r {nonherm:.4f} bohr, X {err_h:.1e} bohr")

def sternheimer(m):
    ks = kgrid(m); R = np.zeros((11 + ng, 11 + ng), complex); top, bot = -1e9, 1e9
    for k in ks:
        p, Bk, Bxk, Hk, Sk = build(k)
        ev, U = eigh(Hk, Sk, subset_by_index=[0, nv])
        top, bot = max(top, ev[nv-1]), min(bot, ev[nv])
        U = U[:, :nv]; SU = Sk@U
        proj = lambda y: y - SU@(U.conj().T@y)
        Wp = apply_W(U, Bk, Bk, np.zeros(3))
        for v in range(nv):
            lu = lu_factor(Hk - ev[v]*Sk + shift*SU@SU.conj().T)
            pc = [pieces(p, Bk, Bxk, c, ev[v], U[:, v]) for c in range(3)]
            cm, ad, aq = (np.array([t[i] for t in pc]).T for i in range(3))
            sb = Sk@lu_solve(lu, proj(cm))
            src = proj(np.hstack([sb + ad + aq, sb, sb + aq, sb + ad, Wp[1:, :, v].T]))
            R += src.conj().T@lu_solve(lu, src)
    return R/len(ks), top, bot
vG = 8*np.pi/(Gr[1:]**2).sum(1); ng1 = neg[1:] - 1
def tensor(R, block, local=True):
    sl = slice(3*block, 3*block + 3); t = -R[sl, sl]
    if local:
        Rgg, Rgb = R[12:, 12:], R[12:, sl]
        chi = -2/Om*(Rgg + Rgg[np.ix_(ng1, ng1)].conj())
        n0 = -2/Om*(Rgb + Rgb[ng1].conj())
        dn = np.linalg.solve(np.eye(ng - 1) - chi*vG[None, :], n0)
        t = t - R[sl, 12:]@(vG[:, None]*dn)
    return np.eye(3) - 32*np.pi/Om*t.real, t.real
def adler_wiser(q, m):
    ks = kgrid(m); chi = np.zeros((ng, ng), complex)
    for k in ks:
        _, Ba, _, Ha, Sa = build(k - q/2); ea, Ca = eigh(Ha, Sa)
        _, Bb, _, Hb, Sb = build(k + q/2); eb, Cb = eigh(Hb, Sb)
        M = Cb[:, nv:].conj().T@apply_W(Ca[:, :nv], Ba, Bb, q)
        chi += (M.conj()/(ea[None, :nv] - eb[nv:, None])).reshape(ng, -1)@M.reshape(ng, -1).T
        N = Ca[:, nv:].conj().T@apply_W(Cb[:, :nv], Bb, Ba, -q)[neg]
        chi += (-N/(ea[nv:, None] - eb[None, :nv])).reshape(ng, -1)@N.conj().reshape(ng, -1).T
    chi *= 2/(Om*len(ks))
    sv = np.sqrt(8*np.pi/((Gr + q)**2).sum(1))
    eps = np.eye(ng) - sv[:, None]*chi*sv[None, :]
    return eps[0, 0].real, 1/np.linalg.inv(eps)[0, 0].real

R3, top, bot = sternheimer(3)
assert bot > top
print(f"3x3x3: valence top {top:.4f} Ry, conduction bottom {bot:.4f} Ry")
print(f"gap = {bot-top:.4f} Ry = {(bot-top)*RY_EV:.3f} eV")
print(f"prefactor 32 pi/Omega = {32*np.pi/Om:.6f} Ry/bohr^2")
eps0, _ = tensor(R3, 0, False); eps, tt = tensor(R3, 0)
assert np.abs(eps - eps.T).max() < 1e-9 and np.linalg.eigvalsh(eps).min() > 1
for name, mat in (("Re sum<phi|dpsi>/Nk (bohr^2/Ry)", tt),
                  ("eps independent particles", eps0), ("eps RPA", eps)):
    print(name)
    for row in mat:
        print("  " + " ".join(f"{z:9.5f}" for z in row))
print("eps RPA principal values: " + " ".join(f"{z:.5f}" for z in np.linalg.eigvalsh(eps)))
print("Wannier-centre sum shift per eE_x: " + " ".join(f"{z:.5f}" for z in 2*tt[:, 0]) + " bohr^2/Ry")
qlen = 1e-3; wrong = [tensor(R3, b)[0] for b in (1, 2, 3)]
print(f"finite-q check, |q| = {qlen} 1/bohr")
for dr in ([1, 0, 0], [1, 1, 0], [1, -2, 3]):
    u = np.array(dr, float); u /= np.linalg.norm(u)
    head, macro = adler_wiser(qlen*u, 3)
    # residual is O(q^2)
    assert abs(head - u@eps0@u) < 1e-4 and abs(macro - u@eps@u) < 1e-4
    for wr in wrong:
        assert abs(macro - u@wr@u) > 2e-3
    print(f"  dir {dr}: IP {u@eps0@u:.6f} vs {head:.6f}; RPA {u@eps@u:.6f} vs {macro:.6f}")
for name, wr in zip(("no A", "no d term", "no q term"), wrong):
    print(f"eps_xx RPA with {name}: {wr[0,0]:.5f} ({100*(wr[0,0]-eps[0,0])/(eps[0,0]-1):+.1f} % of eps-1)")
eps4 = tensor(sternheimer(4)[0], 0)[0]
print("4x4x4 eps RPA xx yy zz xy: " + " ".join(f"{z:.5f}" for z in (*np.diag(eps4), eps4[0, 1])))
print("all good")
```

Output:

```
q_s=0.5, q_p=0.3, d=0.1 bohr, D_s=-1.0 Ry, D_p=-0.3 Ry
widths: projector 1.0, augmentation 0.8, well 1.2 bohr; filled levels 2; alpha 4.0 Ry
1D: atoms at [-1.6, 1.9] bohr, depths [3.0, 2.5] Ry, grid 201 points, step 0.15 bohr
1D levels e_0..e_2 = -1.89879 -1.61473 -0.40593 Ry
1D <2|[H-e_1 S,x]|1> = 0.99678 Ry bohr
1D <2|S x|1> = 0.82460, <1|S x|2> = 0.93906 bohr
1D d term = 0.05993, q term = -0.09227 bohr
1D <2|X|1> = 0.79227 bohr
1D polarizability: Sternheimer 5.64524, finite field 5.64524 bohr^3
3D: a = 6.0 bohr, Omega = 216.0 bohr^3, atom 2 at [2.4, 1.8, 1.2] bohr
3D: depths [6.0, 5.0] Ry, plane waves 147, response G vectors 57
max |i<u_c|S|du_v> - commutator form| = 1.1e-08 bohr
max |i dM_cv/db - X_cv| = 1.1e-08 bohr
non-Hermiticity: S r 0.1057 bohr, X 5.2e-16 bohr
3x3x3: valence top -1.1721 Ry, conduction bottom -0.1127 Ry
gap = 1.0594 Ry = 14.414 eV
prefactor 32 pi/Omega = 0.465421 Ry/bohr^2
Re sum<phi|dpsi>/Nk (bohr^2/Ry)
   -0.52974  -0.07362  -0.04969
   -0.07362  -0.43421  -0.04632
   -0.04969  -0.04632  -0.37642
eps independent particles
    1.29374   0.04093   0.02792
    0.04093   1.25008   0.02596
    0.02792   0.02596   1.22295
eps RPA
    1.24655   0.03427   0.02313
    0.03427   1.20209   0.02156
    0.02313   0.02156   1.17519
eps RPA principal values: 1.16298 1.18620 1.27465
Wannier-centre sum shift per eE_x: -1.05948 -0.14725 -0.09939 bohr^2/Ry
finite-q check, |q| = 0.001 1/bohr
  dir [1, 0, 0]: IP 1.293738 vs 1.293737; RPA 1.246553 vs 1.246552
  dir [1, 1, 0]: IP 1.312838 vs 1.312838; RPA 1.258587 vs 1.258586
  dir [1, -2, 3]: IP 1.213778 vs 1.213778; RPA 1.169621 vs 1.169621
eps_xx RPA with no A: 1.27652 (+12.2 % of eps-1)
eps_xx RPA with no d term: 1.20723 (-15.9 % of eps-1)
eps_xx RPA with no q term: 1.32392 (+31.4 % of eps-1)
4x4x4 eps RPA xx yy zz xy: 1.24664 1.20197 1.17522 0.03426
all good
```
